# Spin-orbit-induced minority density of states in a half-metal's gap

## Physical situation and what is computed

In a half-metal the Fermi level crosses majority-spin bands and lies in a gap of the minority-spin bands. If spin along the magnetization is conserved, the minority density of states at the Fermi level is zero. Spin-orbit coupling removes that conservation law: a majority Bloch state acquires a small spin-down component, so the gap fills with a weak minority density. This appendix gives its size, its dependence on the coupling, and its behaviour near the two minority band edges.

The starting point is a mean-field band Hamiltonian for a perfect crystal with all moments along $z$. Without spin-orbit coupling it is $H_\uparrow\oplus H_\downarrow$, with band energies $\varepsilon_{m\uparrow}(\mathbf k)$ and $\varepsilon_{n\downarrow}(\mathbf k)$. The minority gap is $E_v<E<E_c$, where both edges are those of the uncoupled bands. The coupling is $\xi\,\mathbf L\cdot\mathbf S$, with dimensionless $\mathbf L$ and $\mathbf S$ and with $\xi$ an energy. Wave vectors are in inverse cell edges, so $\int d^3k/(2\pi)^3$ over the Brillouin zone counts states per cell. The quantity wanted is

$$n_\downarrow(E)=\int\!\frac{d^3k}{(2\pi)^3}\sum_j w_j(\mathbf k)\,\delta(E-E_j(\mathbf k)),\qquad w_j=\frac{|\psi_\downarrow|^2}{|\psi_\uparrow|^2+|\psi_\downarrow|^2},$$

where $j$ labels the eigenstates of the full Hamiltonian.

## General second-order result

The coupling has a spin-flip block and two spin-conserving blocks. Using $(S_x)_{\downarrow\uparrow}=1/2$ and $(S_y)_{\downarrow\uparrow}=i/2$,

$$V\equiv\langle\downarrow|\xi\mathbf L\cdot\mathbf S|\uparrow\rangle=\frac{\xi}{2}(L_x+iL_y),\qquad W_{\uparrow,\downarrow}=\pm\frac{\xi}{2}L_z .$$

The spin-down row of the Schrödinger equation is $V\psi_\uparrow+(H_\downarrow+W_\downarrow)\psi_\downarrow=E\psi_\downarrow$, hence

$$\psi_\downarrow=(E-H_\downarrow-W_\downarrow)^{-1}V\psi_\uparrow .$$

For $E$ in the gap and $\xi$ small compared with the distance to the minority states, the inverse exists. To first order in $\xi$, $W_\downarrow$ can be dropped and $\psi_\uparrow$ replaced by an unperturbed majority state $|m\uparrow\mathbf k\rangle$. Inserting the complete set of minority states gives

$$\psi_\downarrow=\sum_n|n\downarrow\mathbf k\rangle\frac{\langle n\downarrow\mathbf k|V|m\uparrow\mathbf k\rangle}{E-\varepsilon_{n\downarrow}(\mathbf k)} .$$

The minority states are orthonormal, so the norm has no cross terms. The denominator of $w_j$ is $1+O(\xi^2)$, and the majority energies shift by $O(\xi)$ at most. Both changes multiply a weight that is already of order $\xi^2$. Therefore

$$n_\downarrow(E)=\int\!\frac{d^3k}{(2\pi)^3}\sum_{m,n}\frac{|\langle n\downarrow\mathbf k|V|m\uparrow\mathbf k\rangle|^2}{[E-\varepsilon_{n\downarrow}(\mathbf k)]^2}\,\delta(E-\varepsilon_{m\uparrow}(\mathbf k))+O(\xi^3).\tag{1}$$

Since $V\propto\xi$, the leading term is proportional to $\xi^2$. It requires a majority state at energy $E$ and a non-zero spin-flip element there. The expansion holds at fixed $E$, away from the minority edges and from singular points of the majority density of states.

Equation (1) also shows what controls growth towards an edge. The denominator is evaluated on the majority constant-energy surface, because the coupling conserves $\mathbf k$. Being close in energy to a minority edge is not enough; the surface must also be close to the edge's wave vector.

## A model in which all terms can be traced

Take three orbitals $x,y,z$ per cell with $(L_k)_{ij}=-i\epsilon_{kij}$. Write $c_i=\cos k_i$ and $T=2-c_x-c_y$. The bands near the gap are

$$\varepsilon_{x\downarrow}=E_c+2t_cT+2u_cc_z^2,$$
$$\varepsilon_{y\downarrow}=E_v-2t_v(T+1-c_z),$$
$$\varepsilon_{z\uparrow}=E_c-2t_\sigma c_z+2t_\pi T .$$

The first has its minimum $E_c$ at $(0,0,\pm\pi/2)$, the second its maximum $E_v$ at the zone centre. The third crosses the gap. The opposite-spin partners are displaced by a rigid exchange splitting of 3 eV and stay outside the gap.

The state $z\uparrow$ couples to two minority orbitals:

$$V_x=\xi(L_y)_{xz}(S_y)_{\downarrow\uparrow}=\xi(i)(i/2)=-\xi/2,$$
$$V_y=\xi(L_x)_{yz}(S_x)_{\downarrow\uparrow}=\xi(-i)(1/2)=-i\xi/2 .$$

The spin-conserving part mixes these two orbitals, with $W_{xy}=\xi(-i)(-1/2)=i\xi/2$ and $W_{yx}=-i\xi/2$. It does not act on $z\uparrow$, because $L_z$ annihilates the $z$ orbital. The set $\{z\uparrow,x\downarrow,y\downarrow\}$ is thus closed under the coupling.

Set $\psi_{z\uparrow}=1$ and $D_i=E-\varepsilon_{i\downarrow}$. The two spin-down equations are

$$D_x\psi_x=V_x+W_{xy}\psi_y,\qquad D_y\psi_y=V_y+W_{yx}\psi_x .$$

Eliminating one amplitude from each, with $W_{xy}W_{yx}=\xi^2/4$, $W_{xy}V_y=\xi^2/4$ and $W_{yx}V_x=i\xi^2/4$, gives

$$\psi_x=-\frac{\xi}{2}\frac{D_y-\xi/2}{D_xD_y-\xi^2/4},\qquad \psi_y=-\frac{i\xi}{2}\frac{D_x-\xi/2}{D_xD_y-\xi^2/4}.$$

The ratio of spin-down to spin-up weight is

$$R=|\psi_x|^2+|\psi_y|^2=\frac{\xi^2}{4}\,\frac{(D_x-\xi/2)^2+(D_y-\xi/2)^2}{(D_xD_y-\xi^2/4)^2}.$$

The normalization can be handled without approximation. The remaining equation is $F\equiv E-\varepsilon_{z\uparrow}-\Sigma(E)=0$ with $\Sigma=V^\dagger(E-H_\downarrow-W_\downarrow)^{-1}V$. Differentiation gives $-\partial\Sigma/\partial E=V^\dagger(E-H_\downarrow-W_\downarrow)^{-2}V=R$, so $\partial F/\partial E=1+R$ and $\delta(E-E_j)=(1+R)\,\delta(F)$. This factor cancels the denominator in $w_j=R/(1+R)$:

$$n_\downarrow(E)=\int\!\frac{d^3k}{(2\pi)^3}\,R\,\delta(E-\varepsilon_{z\uparrow}-\Sigma).$$

Since $\Sigma=O(\xi^2)$ and $R=O(\xi^2)$, the displacement of the surface enters at $\xi^4$. Expanding $R$ gives $n_\downarrow=C_2\xi^2+C_3\xi^3+O(\xi^4)$ with

$$C_2=\frac14\int\!\frac{d^3k}{(2\pi)^3}\,\delta(E-\varepsilon_{z\uparrow})\left(\frac1{D_x^2}+\frac1{D_y^2}\right),\tag{2}$$

$$C_3=-\frac14\int\!\frac{d^3k}{(2\pi)^3}\,\delta(E-\varepsilon_{z\uparrow})\,\frac{D_x+D_y}{D_x^2D_y^2}.\tag{3}$$

The cubic term is interference between the direct path $z\uparrow\to x\downarrow$ and the path through $y\downarrow$, and likewise with $x$ and $y$ exchanged.

## Behaviour at an edge

**The surface passes through the edge.** Let $\delta=E_c-E$ and let $\mathbf q$ be measured from a conduction minimum. There $\varepsilon_{x\downarrow}\simeq E_c+\alpha q_\parallel^2+\alpha_zq_z^2$, with $\alpha=t_c$ and $\alpha_z=2u_c$. The majority band is $\varepsilon_{z\uparrow}\simeq E_c+sq_z+t_\pi q_\parallel^2$, with $s=2t_\sigma$. On the surface $q_z=-(\delta+t_\pi q_\parallel^2)/s$, so $\alpha_zq_z^2$ is of second order in the small quantities $\delta$ and $q_\parallel^2$ and can be dropped. Then $-D_x=\delta+\alpha q_\parallel^2$. Integrating the delta function over $q_z$ gives $1/s$, and

$$\int\!\frac{d^2q_\parallel}{(\delta+\alpha q_\parallel^2)^2}=\frac{\pi}{\alpha}\int_0^\infty\!\frac{du}{(\delta+u)^2}=\frac{\pi}{\alpha\delta}.$$

With the prefactor $\xi^2/4$ and $1/(2\pi)^3$, $N$ equivalent minima contribute

$$n_\downarrow\simeq\frac{K\xi^2}{\delta},\qquad K=\frac{N}{32\pi^2\alpha s}.\tag{4}$$

For a general spin-flip element $V_0$ at the edge, isotropic effective mass $m$ and majority group velocity $v$, the same integral per unit volume is $N|V_0|^2m/(4\pi^2\hbar^3v\,\delta)$.

**The surface misses the edge.** Shift the majority band so that its energy at the minimum is $E_c+\eta$. At $E=E_c$ the surface then lies at $q_z\simeq-\eta/s$, and the denominator keeps a finite part:

$$\delta\;\to\;\delta+\delta_{\rm miss},\qquad \delta_{\rm miss}\simeq\alpha_z(\eta/s)^2 .$$

The second-order coefficient saturates near $K/\delta_{\rm miss}$. This estimate needs $\eta/s\ll1$, so that slopes and curvatures keep their values at the edge. In a three-dimensional crystal, contact between the surface at $E_c$ and the point $\mathbf k_0$ requires one parameter to be tuned, so saturation is the generic case. If $\delta_{\rm miss}$ is small, approximate $1/\delta$ growth remains where $\delta$ is well above $\delta_{\rm miss}$ but still small on the scale of the band widths.

**The spin-flip element vanishes at the edge.** If symmetry gives $|V|^2=\beta^2q_\parallel^2$, the substitution $u=\alpha q_\parallel^2$ with an upper limit $U$ gives

$$\int\!d^2q_\parallel\frac{\beta^2q_\parallel^2}{(\delta+\alpha q_\parallel^2)^2}=\frac{\pi\beta^2}{\alpha^2}\left[\ln\frac{\delta+U}{\delta}+\frac{\delta}{\delta+U}-1\right].$$

The growth is then logarithmic even when the surface meets the edge.

**Flat minority bands.** In the model $|D_x|\ge E_c-E$ and $|D_y|\ge E-E_v$ for every $\mathbf k$. Equation (2) therefore implies

$$C_2\xi^2\le n_\uparrow\frac{\xi^2}{4}\left[\frac1{(E_c-E)^2}+\frac1{(E-E_v)^2}\right],\tag{5}$$

with $n_\uparrow$ the uncoupled majority density. Equality holds for dispersionless minority bands. Using the right-hand side as an estimate for dispersive bands discards momentum conservation.

## Worked example

The parameters are $E_c=-E_v=0.25$ eV, $t_c=t_v=0.15$ eV, $u_c=0.10$ eV, $t_\sigma=0.60$ eV, $t_\pi=0.05$ eV and $\xi=0.05$ eV, so each spin-flip element is 0.025 eV. On the majority surface

$$c_z=\frac{E_c-E+2t_\pi T}{2t_\sigma},$$

which lies between 0 and 0.75 throughout the gap. The surface is therefore two open sheets at $\pm k_z$. Integrating the delta function over both gives $1/(\pi s_k)$ with $s_k=2t_\sigma\sin k_z$, and (2) becomes an average over $k_x,k_y$:

$$C_2=\frac1{4\pi}\left\langle\frac1{s_k}\left(\frac1{D_x^2}+\frac1{D_y^2}\right)\right\rangle .$$

At midgap $C_2=0.2399$ eV$^{-3}$ and $C_3=-0.0658$ eV$^{-4}$. Full diagonalization at $\xi=\pm0.004$ eV, separated into even and odd parts, reproduces both to the digits given here, within one unit in the last. For $\xi=0.05$ eV,

$$C_2\xi^2=0.23985\times0.0025=6.00\times10^{-4},$$
$$C_3\xi^3=-0.06575\times1.25\times10^{-4}=-0.08\times10^{-4}$$

in states/eV/cell. The sum is $5.91\times10^{-4}$, against $5.905\times10^{-4}$ from diagonalization. Doubling $\xi$ from 0.025 to 0.05 eV raises the density from $1.488\times10^{-4}$ to $5.905\times10^{-4}$, a local exponent of 1.988. The majority density is 0.288 states/eV/cell, so the minority-to-majority ratio is 0.205 % and the spin polarization $(n_\uparrow-n_\downarrow)/(n_\uparrow+n_\downarrow)$ is 99.6 %.

Across the gap, at fixed $\xi=0.05$ eV:

| $E$ (eV) | diagonalized $n_\downarrow$ ($10^{-4}$) | second order ($10^{-4}$) |
|---:|---:|---:|
| −0.24 | 8.86 | 8.64 |
| −0.05 | 5.70 | 5.74 |
| 0.00 | 5.91 | 6.00 |
| 0.20 | 19.2 | 20.3 |
| 0.23 | 43.4 | 47.3 |

The two edges behave differently. From $-0.05$ eV the density rises by a factor of 7.6 towards the conduction edge, at 0.23 eV, but by a factor of 1.6 towards the valence edge, at $-0.24$ eV.

The conduction edge was placed on the majority surface by the choice of the majority band centre. With $N=2$, equation (4) gives $K=2/(32\pi^2\times0.15\times1.2)=0.0352$ eV$^{-2}$. Quadrature of the second-order expression at $\delta=0.1$ meV gives the same value to three digits, and a power of $\delta$ of $-0.9995$. At $E=0.23$ eV, where $\delta=0.02$ eV, the edge term alone is $0.0352\times0.0025/0.02=4.4\times10^{-3}$ states/eV/cell, 93 % of the second-order density in the table.

The valence edge is missed. At $E=E_v$ and $k_x=k_y=0$ the surface has $c_z=0.5/1.2=0.417$, so the valence band there lies $0.3\times(1-0.417)=0.175$ eV below its maximum. This is the smallest distance on the surface, and the valence contribution saturates at $7.2\times10^{-4}$ states/eV/cell.

Detuning the majority band by $\eta=0.2$ eV, with all else fixed, removes the conduction divergence as well. The cutoff is $0.2\times(0.2/1.2)^2=5.6$ meV, and the predicted limit of the conduction term of $C_2$ is $0.0352/0.00556=6.3$ eV$^{-3}$; quadrature gives 6.4 eV$^{-3}$. This compares second-order coefficients. At $\xi=0.05$ eV the spin-flip element exceeds the cutoff, so the products with $\xi^2$ printed in the output as detuned limits are not the true density at the edge.

The sign of the deviation from second order follows from (3), except in a narrow window near $E=-0.09$ eV, where $C_3$ passes through zero and the $\xi^4$ terms decide. The size follows less closely near the conduction edge: at 0.23 eV the cubic term supplies about two thirds of the deviation. For $t_c=t_v$ the transverse terms cancel and

$$D_x+D_y=2E-2u_cc_z^2+2t_v(1-c_z).$$

At $E=-0.24$ eV this is negative on the whole surface, so $C_3>0$ and the diagonalized density is the larger. At midgap $c_z$ runs from 0.21 to 0.54, the sum is positive, and the order is reversed.

The flat-band bound (5) at midgap is $0.288\times6.25\times10^{-4}\times32=5.8\times10^{-3}$ states/eV/cell, almost ten times the second-order density.

## Implementation and range of use

Near an edge that the surface meets, (1) should be replaced by diagonalization once $\delta$ is comparable with $|V|$. At $\delta=0.02$ eV, slightly below $|V|=0.025$ eV, second order is 9 % above the diagonalized value. At the edge wave vector itself, the coupling splits the two crossing states into nearly equal mixtures of both spins, about $|V|$ below and above $E_c$. The uncoupled edge therefore no longer marks a boundary of minority character.

For a majority sheet that crosses the gap once for $0<k_z<\pi$, with energies and spin weights even in $k_z$ as in this model, a calculation without energy broadening is practical. For each $(k_x,k_y)$, find the $k_z$ at which an eigenvalue of the full Hamiltonian equals $E$. Take its spin-down weight $w$ and its slope $v_z=\langle\partial H/\partial k_z\rangle$, and average $w/(\pi|v_z|)$. In the example, refining the mesh from 24 to 36 points per transverse half-axis changes the midgap density by a relative $2\times10^{-14}$. A direct zone sum with Gaussian broadening of 20 meV gives $5.94\times10^{-4}$ states/eV/cell, 0.6 % higher.

Lorentzian broadening needs care. A resolvent with imaginary energy $\eta_L$ gives each minority state a false density $\eta_L/(\pi D^2)$ in the gap, even at $\xi=0$. The true density is of order $|V|^2n_\uparrow/D^2$ if typical denominators on the surface and in the whole zone are similar. The requirement is then $\eta_L\ll\pi|V|^2n_\uparrow$, which is about 0.6 meV here.

The result also depends on the moment's direction, since $V$ does. With the moment along $x$, $L_xS_x$ conserves spin and $L_z$ annihilates the $z$ orbital, so only $L_yS_y$ flips the spin, taking $z$ to $x$. The valence term then disappears from $C_2$.

## Relation to a real half-metal

The gap of 0.5 eV and the coupling of 0.05 eV are in the rough regime of a 3d half-metal such as NiMnSb, but the bands are not those of the compound. The larger spin-orbit coupling of antimony is absent, and the meeting of surface and conduction edge is a choice. The figure of 0.2 % is therefore a scale for such parameters, not a prediction for NiMnSb.

At 300 K, $k_BT=25.9$ meV. Averaging $C_2$ with the thermal weight $-\partial f/\partial E$, within $\pm8k_BT$ of midgap, raises it by 3.5 %. With the Fermi level at midgap, carriers excited into the minority bands add $1.1\times10^{-5}$ states/eV/cell to the thermally averaged density, 2 % of the midgap value. This part grows steeply as the Fermi level nears an edge: it is $2.4\times10^{-3}$ with the Fermi level at 0.15 eV and $1.5\times10^{-2}$ at 0.20 eV, where the minority share of the total density reaches 5.7 % and exceeds the magnon share estimated next.

The assumption of perfectly aligned moments can matter more, as a rough estimate shows. For magnons of energy $\mathcal Dq^2$, the number per volume is $\zeta(3/2)(k_BT/4\pi\mathcal D)^{3/2}$. With a rough stiffness $\mathcal D=3$ meV nm², a cell of 0.051 nm³ and spin 2 per cell, this gives 0.076 magnons per cell and a magnetization loss of $0.076/2=3.8$ %. The figure is good to about a quarter: a nearest-neighbour fcc dispersion with the same stiffness gives 0.096 (4.8 %), and a stiffness of 3.5 meV nm² in the quadratic formula gives 0.060. An electron whose spin follows a moment tilted by $\theta$ has a spin-down share $(1-\cos\theta)/2$ along the fixed axis. The average share is half the magnetization loss, 1.9 %, about nine times the midgap spin-orbit ratio. The estimate assumes that electron spins follow the moments even at the wavelengths of thermal magnons, which is not shown here. Under that assumption, spin disorder lowers the room-temperature polarization along a fixed axis more than spin-orbit coupling does. Atomic disorder, surfaces and interfaces, and gap states caused by electron correlation are outside the model and have not been sized.

The full set of values is in the numerical output below.

## Numbers as computed

```
minority edges: -0.25 and 0.25 eV
minority hoppings t_c, u_c, t_v: 0.15 0.10 0.15 eV
majority hoppings sigma, pi: 0.60 0.05 eV
majority band centre: 0.45 eV; exchange: 3.0 eV
spin-orbit coupling xi: 0.050 eV
spin-flip elements x, y: 0.0250 0.0250 eV
midgap n_dn, zone sum: 5.9383e-04 /eV/cell
midgap n_dn, exact sheet: 5.9054e-04 /eV/cell
relative mesh shift 24 to 36: 2.4e-14
C2 at midgap, formula / exact: 0.23985 / 0.23984 eV^-3
C3 at midgap, formula / exact: -0.06575 / -0.06575 eV^-4
xi = 0.0125 eV: n_dn = 3.7344e-05 /eV/cell
xi = 0.0250 eV: n_dn = 1.4882e-04 /eV/cell
xi = 0.0500 eV: n_dn = 5.9054e-04 /eV/cell
local exponent in xi, last doubling: 1.988
exact / second order at midgap: 0.9849
E (eV), n_dn exact, n_dn second order (/eV/cell), polarization (%)
 -0.24  8.864e-04  8.644e-04  99.46
 -0.20  7.385e-04  7.254e-04  99.54
 -0.10  5.837e-04  5.831e-04  99.61
 -0.05  5.700e-04  5.741e-04  99.61
  0.00  5.905e-04  5.996e-04  99.59
  0.10  7.833e-04  8.087e-04  99.44
  0.20  1.917e-03  2.028e-03  98.60
  0.23  4.344e-03  4.730e-03  96.84
midgap majority DOS n_up: 0.2880 /eV/cell
midgap n_dn / n_up: 0.205 %
flat-band upper bound at midgap: 5.758e-03 /eV/cell
edge constant, formula: 0.03518 eV^-2
edge constant, quadrature: 0.03521 eV^-2
power of delta at conduction edge: -0.9995
nearest valence state at its edge: 0.1751 eV away
saturated valence part: 7.227e-04 /eV/cell
majority band detuned by 0.2 eV: cutoff 5.56 meV
detuned limit, quadrature: 1.609e-02 /eV/cell
detuned limit, estimate: 1.583e-02 /eV/cell
kT at 300 K: 25.85 meV
thermal average / midgap value: 1.0347
thermal minority-band part: 1.13e-05 /eV/cell
rough stiffness 3.0 meV nm2, cell 0.051 nm3, spin 2
magnons per cell: 0.0757
loss of magnetization: 3.78 %
minority share from magnon tilt: 1.89 %
```
